\section*{The Feynman propagator's spacelike tail and causality in Fermi's two-atom problem, part 1}

(Sections cited here and not found follow in the second part.)

\section{Two simultaneous kicks}

Take two two-level atoms $A$ and $B$, a distance $R$ apart, and let each interact with the vacuum electric field for a single instant, the same instant $t=0$ for both. Let $E_A$ and $E_B$ be one component of the field, averaged over the small volume of each atom so that the variances $W_{AA}=\langle E_A^2\rangle$ and $W_{BB}=\langle E_B^2\rangle$ are finite. Electric field components commute at equal times, so the evolution operator is the product
\begin{equation}
U=e^{i\lambda_A\sigma_x^AE_A}\,e^{i\lambda_B\sigma_x^BE_B},\qquad
e^{i\lambda\sigma_xE}=\cos\lambda E+i\sigma_x\sin\lambda E ,
\end{equation}
where the second form follows from $\sigma_x^2=1$. Start with $A$ excited, $B$ in its ground state and no photons. The amplitude to find $A$ de-excited, $B$ excited and still no photons takes the $\sigma_x$ term from each factor. With $x=\lambda_AE_A$, $y=\lambda_BE_B$, the identity $\sin x\sin y=\tfrac12[\cos(x-y)-\cos(x+y)]$ and the Gaussian vacuum average $\langle e^{iY}\rangle=e^{-\langle Y^2\rangle/2}$ for $Y$ linear in the field,
\begin{equation}
\langle g,e,0|U|e,g,0\rangle=-\langle\sin x\sin y\rangle
=-e^{-(\lambda_A^2W_{AA}+\lambda_B^2W_{BB})/2}\sinh(\lambda_A\lambda_BW_{AB}).
\end{equation}
The correlator $W_{AB}=\langle E_AE_B\rangle$ is the equal-time value of the Feynman propagator, and it is not zero. The excitation seems to have jumped across $R$ in no time.

An observer at $B$ does not see the final state of $A$ or of the field, so the probability available at $B$ is a sum over both. If $A$ flips, the final field state is $-\sin x\sin y|0\rangle$; if it does not, $i\cos x\sin y|0\rangle$. Because $x$ and $y$ commute, the norms add to
\begin{equation}
P_B=\langle\sin^2x\sin^2y\rangle+\langle\cos^2x\sin^2y\rangle=\langle\sin^2y\rangle=\tfrac12\bigl(1-e^{-2\lambda_B^2W_{BB}}\bigr).
\end{equation}
Nothing about $A$ remains. Atom $B$ was excited by the vacuum field at its own position, and $W_{AB}$ measures how that event is correlated with the flip of $A$. The belief that the spacelike tail of the Feynman propagator transmits a signal takes the exclusive amplitude for the observable. The same separation holds in Fermi's two-atom problem with couplings extended in time.

\section{The model and its two-point functions}

Units are $\hbar=c=1$ with Heaviside--Lorentz fields. The atoms are fixed, separated by $R$ along $z$, with both transition dipoles along $x$. The interaction-picture Hamiltonian is the multipolar electric-dipole coupling, with counter-rotating terms kept:
\begin{equation}
H_I(t)=H_A+H_B,\quad H_X=-d_X\chi_X(t)\,m_X(t)E_X(t),\quad m_X=\sigma^X_+e^{i\Omega_Xt}+\sigma^X_-e^{-i\Omega_Xt}.
\end{equation}
Here $E_X$ is the $x$ component of the free field at atom $X$, and there is no direct $A$--$B$ term for atoms that do not overlap. The real windows $\chi_X$ have compact support and are an idealization that fixes when each atom can act. The initial state is the product $|e,g,0\rangle$.

The mode expansion of the field and the polarization sum $\delta_{ij}-\hat k_i\hat k_j$ give, with $\tau=t-s$,
\begin{equation}
W(\tau)\equiv\langle E_B(t)E_A(s)\rangle=\int\!\frac{d^3k}{(2\pi)^3\,2k}\,(k^2-k_x^2)\,e^{i\mathbf k\cdot\mathbf R-ik\tau}.
\end{equation}
The factor $k^2$ is produced by $-\partial_\tau^2$ and $-k_x^2$ by $\partial_x^2$. For a function $F(r)$ of the distance, $\partial_xF=F'x/r$, so $\partial_x^2F=F'/r$ at $x=0$. Hence $W=\mathcal D\,w$ with $\mathcal D=-\partial_\tau^2+r^{-1}\partial_r$ at $r=R$, and $w$ the same integral without the factor. The angular average of $e^{i\mathbf k\cdot\mathbf r}$ is $j_0(kr)$ and $j_0'=-j_1$, so
\begin{equation}
W(\tau)=\int_0^\infty\!dk\,\rho(k)e^{-ik\tau},\qquad \rho(k)=\frac{k^3}{4\pi^2}\Bigl[j_0(kR)-\frac{j_1(kR)}{kR}\Bigr].
\label{rho}
\end{equation}
Since $\rho$ is real and even in $\mathbf R$, $\langle E_A(s)E_B(t)\rangle=W(-\tau)=W(\tau)^*$. For the scalar function, convergence is given by $\tau\to\tau-i\epsilon$, and $\int_0^\infty e^{-ik(\tau\mp r)}dk=1/[i(\tau\mp r)]$ gives
\begin{equation}
w=\frac{1}{4\pi^2r}\int_0^\infty\!dk\,\sin kr\,e^{-ik\tau}=\frac{1}{8\pi^2r}\Bigl[\frac1{\tau+r}-\frac1{\tau-r}\Bigr]=\frac{1}{4\pi^2(r^2-\tau^2)} .
\end{equation}
With $\gamma=1/(r^2-\tau^2)$ one has $r^{-1}\partial_r\gamma=-2\gamma^2$ and $\partial_\tau^2\gamma=2\gamma^2+8\tau^2\gamma^3$, so $\mathcal D\gamma=-4\gamma^2-8\tau^2\gamma^3=-4(r^2+\tau^2)\gamma^3$ and
\begin{equation}
W(\tau)=-\frac{R^2+\tau^2}{\pi^2(R^2-\tau^2)^3},\qquad\tau\to\tau-i\epsilon .
\label{W}
\end{equation}

The commutator is $W-W^*=2i\,\mathrm{Im}\,W$. From $1/(x-i\epsilon)=\mathrm P(1/x)+i\pi\delta(x)$, $\mathrm{Im}\,w=[\delta(\tau+r)-\delta(\tau-r)]/8\pi r$, so $i[E_B(t),E_A(s)]=\mathcal D\,[\delta(\tau-r)-\delta(\tau+r)]/4\pi r$. The retarded function is the part with $\tau>0$. Using $\partial_r[\delta(\tau-r)/r]=-\delta'/r-\delta/r^2$,
\begin{equation}
G_R(\tau)\equiv i\theta(\tau)[E_B(t),E_A(s)]=-\frac1{4\pi}\Bigl[\frac{\delta''}{R}+\frac{\delta'}{R^2}+\frac{\delta}{R^3}\Bigr](\tau-R),
\label{GR}
\end{equation}
which is the radiation, induction and static field of a classical dipole in its equatorial plane. The Feynman propagator, defined here without a factor of $i$, is
\begin{equation}
D_F(\tau)=\theta(\tau)W(\tau)+\theta(-\tau)W(-\tau)=W(-\tau)+\theta(\tau)[W(\tau)-W(-\tau)]=W(-\tau)-iG_R(\tau).
\label{DF}
\end{equation}
For $|\tau|<R$ the commutator vanishes and $D_F=W(\tau)=W(-\tau)$ is the real, even function \eqref{W}, equal to the symmetric (Hadamard) correlator $\tfrac12\langle\{E_B,E_A\}\rangle$. Its values are $-1/\pi^2R^4=-0.1013\,R^{-4}$ at $\tau=0$ and $-0.3002\,R^{-4}$ at $\tau=R/2$. This is the tail.

All later formulas involve these functions integrated over the window of $B$. Let $b(t)=\chi_B(t)e^{i\Omega_Bt}$, $O=\int dt\,b\,E_B$, and
\begin{align}
u(s)&=\langle OE_A(s)\rangle, & v(s)&=\langle E_A(s)O\rangle,\nonumber\\
f(s)&=\int\!dt\,b(t)D_F(t-s), & r(s)&=\int\!dt\,b(t)G_R(t-s).
\end{align}
Integration by parts gives $(-1)^n b^{(n)}$ for $\delta^{(n)}$, so
\begin{equation}
r(s)=-\frac1{4\pi}\Bigl[\frac{b''}{R}-\frac{b'}{R^2}+\frac{b}{R^3}\Bigr](s+R),\qquad
a(s)=-\frac1{4\pi}\Bigl[\frac{b''}{R}+\frac{b'}{R^2}+\frac{b}{R^3}\Bigr](s-R),
\end{equation}
where $a$ comes in the same way from $\delta(\tau+r)$. Then $i(u-v)=r-a$, and \eqref{DF} reads $f=v-ir$. The numerical check computes $u$ and $v$ from the mode integral \eqref{rho} and finds $i(u-v)=r-a$ over a range of $s$ covering both light cones and the gap between them, with a largest deviation of $1.8\times10^{-11}$ relative to $\max|r|$.

\section{The counter-example: spacelike windows}

Expand $U=T\exp[i\int\sum_Xd_X\chi_Xm_XE_X]$ and call $\psi_{jk}$ the state of order $d_A^jd_B^k$. Atom $B$ ends excited only after an odd number of $B$ vertices, so at order $d_B^2$
\begin{equation}
P_B=\|\psi_{01}\|^2+\|\psi_{11}\|^2+2\,\mathrm{Re}\langle\psi_{01}|\psi_{21}\rangle+O(d_A^4),
\end{equation}
the term $\langle\psi_{01}|\psi_{11}\rangle$ vanishing because $A$ ends in different states. Write $\Omega=\Omega_A$, $\chi=\chi_A(s)$, $\chi'=\chi_A(s')$, $\Delta=s-s'$, $\alpha(s)=\chi e^{-i\Omega s}$, and $\iint_>$ for integration over $s>s'$. The matrix elements are $\langle e|m_B|g\rangle=e^{i\Omega_Bt}$, $\langle g|m_A(s)|e\rangle=e^{-i\Omega s}$ and $\langle e|m_A(s)m_A(s')|e\rangle=e^{i\Omega\Delta}$. The $1/2!$ of second order is cancelled by the two assignments of vertices; in third order three assignments against $1/3!$ leave $\tfrac12\iint=\iint_>$. Thus
\begin{align}
\psi_{01}&=i\,d_B\,|e,e\rangle\,O|0\rangle,\nonumber\\
\psi_{11}&=-d_Ad_B\,|g,e\rangle\int\!dt\,ds\;b(t)\alpha(s)\,T[E_B(t)E_A(s)]|0\rangle,\nonumber\\
\psi_{21}&=-i\,d_A^2d_B\,|e,e\rangle\int\!dt\iint_>b(t)\chi\chi'e^{i\Omega\Delta}\,T[E_B(t)E_A(s)E_A(s')]|0\rangle .
\end{align}

Wick's theorem splits $\psi_{11}$ into a vacuum part and a two-photon part. The vacuum part is the exchange amplitude $d_Ad_BM$,
\begin{equation}
M=-\int\!ds\,\alpha f .
\end{equation}
The two-photon part is $-d_Ad_B\,{:}O\mathcal A{:}|0\rangle$ with $\mathcal A=\int\alpha E_A$. Its norm has two pairings, $\langle O^\dagger O\rangle\langle\mathcal A^\dagger\mathcal A\rangle+\langle\mathcal A^\dagger O\rangle\langle O^\dagger\mathcal A\rangle$, and the second is
\begin{equation}
X=\Bigl|\int\!ds\,\alpha^*v\Bigr|^2 .
\end{equation}
In $\langle\psi_{01}|\psi_{21}\rangle$ the prefactor is $(-i)(-i)=-1$. The operator $O^\dagger$ contracts with one of the three fields and the other two contract to a time-ordered function. With $\langle O^\dagger E_A(s)\rangle=v^*(s)$, the two pairings that link $A$ to $B$ give
\begin{equation}
I=-2\,\mathrm{Re}\iint_>\chi\chi'e^{i\Omega\Delta}\bigl[v^*(s)f(s')+v^*(s')f(s)\bigr].
\end{equation}
The third pairing gives $-2\langle O^\dagger O\rangle\,\mathrm{Re}\iint_>\chi\chi'e^{i\Omega\Delta}W_{AA}(\Delta)$. Now $\langle\mathcal A^\dagger\mathcal A\rangle$ is the integral of the same integrand over all $s,s'$, and its half $s<s'$ is the complex conjugate of the half $s>s'$ because $W_{AA}(-\Delta)=W_{AA}(\Delta)^*$. The two disconnected terms therefore cancel; this is conservation of probability for $A$ alone. The change in $P_B$ caused by coupling $A$ is
\begin{equation}
\Delta P_B=d_A^2d_B^2\,\bigl(|M|^2+X+I\bigr).
\label{channels}
\end{equation}

Suppose $r=0$ on the support of $\chi_A$, so that $f=v$ there. The bracket in $I$ is then real and symmetric in $s\leftrightarrow s'$. The real part turns $e^{i\Omega\Delta}$ into $\cos\Omega\Delta$, the symmetric integrand turns $2\iint_>$ into $\iint$, and relabelling makes the two terms of the bracket equal:
\begin{equation}
I\big|_{f=v}=-2\iint\chi\chi'\cos\Omega\Delta\;v^*(s)v(s').
\end{equation}
On the other side, $|\int\alpha v|^2=\iint\chi\chi'e^{i\Omega\Delta}v^*(s)v(s')$ and $X=\iint\chi\chi'e^{-i\Omega\Delta}v^*(s)v(s')$, whose sum contains $2\cos\Omega\Delta$. For any function $v$,
\begin{equation}
\Bigl|\int\alpha v\Bigr|^2+X+I\big|_{f=v}=0 .
\label{cancel}
\end{equation}

For numbers, take round model parameters: $R=1\,\mu$m ($R/c=3.336$ fs), $\Omega_A=\Omega_B=10\,c/R$ ($\hbar\Omega=1.973$ eV), $d_A=d_B=ea_0=8.478\times10^{-30}$ C\,m, and $\chi=\sin^8(\pi t/T)$ on $[0,T]$ with $T=0.8\,R/c$ for both atoms. Every pair of points has $|\tau|<R$. The eighth power makes the Fourier transform of $b$ fall as $k^{-9}$ against $\rho\sim k^2$, so the mode integrals converge for point dipoles. Since $W\sim R^{-4}$ and two time integrals give $R^2$, amplitudes scale with $g=d^2/R^2$, in SI units $g=d^2/\varepsilon_0\hbar cR^2=2.568\times10^{-10}$, $g^2=6.594\times10^{-20}$. With $f$ from the time integral of \eqref{W} and $v$ from the mode integral,
\begin{align}
d^2M&=2.26736\times10^{-3}\,g, & d^4|M|^2&=5.14094\times10^{-6}g^2,\nonumber\\
d^4X&=6.27771\times10^{-6}g^2, & d^4I&=-11.4187\times10^{-6}g^2 .
\end{align}
$M$ is real because, for identical windows and a real even $W$, the region $t<s$ contributes the conjugate of the region $t>s$. The exclusive probability is $5.141\times10^{-6}\times6.594\times10^{-20}=3.39\times10^{-25}$, nonzero although light cannot cross. The sum is $5.14094+6.27771-11.4187=0$ to the digits shown; the program requires the sum to be below $10^{-6}|M|^2$ and finds a residue at the level of rounding. What $B$ does show is its local vacuum excitation $\|\psi_{01}\|^2=d^2\langle O^\dagger O\rangle=0.4003\,g=1.028\times10^{-10}$, produced by the switching and present with or without $A$.

The three terms have a direct statistical reading at this order. The joint probability of ($A$ ground, $B$ excited) is $\|\psi_{11}\|^2$, and it exceeds the product of the separate probabilities, $d^4\langle\mathcal A^\dagger\mathcal A\rangle\langle O^\dagger O\rangle$, by $d^4(|M|^2+X)=1.142\times10^{-5}g^2$. The joint probability of ($A$ excited, $B$ excited) falls short of its product by the same amount, $d^4|I|$. The tail shifts weight between the two joint outcomes and leaves the marginal of $B$ alone. Seeing the shift requires both records in one place, and seeing $|M|^2$ alone requires in addition a projection on the vacuum of the whole field.

The same tail correlates two atoms that both start in the ground state, with no excitation to transfer. The amplitude of $|e,e,0\rangle$ is then $d_Ad_BN$ with $N=-\int\chi e^{i\Omega s}f$, and $\langle\sigma^A_-\sigma^B_-\rangle=d_Ad_BN$ at leading order. Here $d^2|N|=2.50554\times10^{-3}g=6.43\times10^{-13}$, and $f=v$ implies $|N|^2=X$, as $2.50554^2=6.2777$ confirms. This doubly counter-rotating amplitude is larger than the resonant $M$. To see why, measure times from the centre of the window, let $c(\Omega)=\int\chi e^{i\Omega t}dt$, which is real and even, and expand $W\simeq-(1+4\tau^2/R^2)/\pi^2R^4$. The constant and the $t^2+s^2$ terms contribute equally to $M$ and $|N|$. In the term $-2ts$, $\int t\chi e^{\pm i\Omega t}dt=\mp ic'(\Omega)$ gives the product $+c'^2$ for $M$ and $-c'^2$ for $N$, so $|N|-M\simeq16c'^2/\pi^2R^6>0$ to first order in $\tau^2/R^2$. Energy matching between the atoms earns $M$ no advantage.

For spacelike windows the exclusive exchange probability is nonzero, but at order $d_A^2d_B^2$ the other channels cancel it, so coupling $A$ does not change the excitation probability of $B$. It remains to find $\Delta P_B$ for general windows, to prove the independence of $B$ from $A$ to all orders when $G_R$ vanishes between the windows, and to examine light-connected windows and the rotating-wave approximation.
